# Heating of a Silicon Wafer by a Surface Ligand-Exchange Reaction: verification in Python

```python
# RESULT UNDER TEST
# Heat Q = (sites per area)*(energy per site), released on ONE face of a flat,
# thermally isolated silicon wafer of thickness d, warms it after spreading by
#     rise = Q / (c d),   c = heat capacity per volume,
# and this is below 1 mK at 473 K for 4 sites per nm^2, 1 eV per site and
# d = 0.5 mm.
# Harmonic bracket: 3 n kB E(x_max) <= c <= 3 n kB, where n = atoms per volume,
# x = (vibration quantum)/(kB T), E(x) = (x/2)^2 / sinh(x/2)^2, and x_max
# belongs to the highest vibration of the crystal.
# SI units are used internally. Material inputs are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

kB, eV, sigma_sb = const.k, const.e, const.Stefan_Boltzmann

# Inputs
site_density = 4.0e18          # 1/m^2
site_energy = 1.0 * eV         # J
thickness = 0.5e-3             # m
temperature = 473.0            # K
room_temperature = 300.0       # K
lattice_constant = 0.543e-9    # m, rough
top_quantum = 0.065 * eV       # J, rough top of the phonon spectrum
spring_ratio = 0.85            # off-diagonal / diagonal spring constant, model
diffusivity = 0.5e-4           # m^2/s, rough, near the process temperature
pulse = 0.1                    # s, rough dose time
expansion = 3.0e-6             # 1/K, rough linear expansion coefficient
bulk_modulus = 1.0e11          # Pa, rough
gas_conductivity = 0.04        # W/(m K), rough
gas_gap = 0.01                 # m, rough
pair_density = 1.0e20          # 1/m^3, rough thermal electron-hole pairs
band_gap = 1.1 * eV            # J, rough
limit = 1.0e-3                 # K, the claimed ceiling

heat = site_density * site_energy
atom_density = 8 / lattice_constant**3
classical_c = 3 * atom_density * kB


def einstein(x):
    return (x / 2)**2 / np.sinh(x / 2)**2


# Oscillator heat capacity: variance of explicit levels against the formula
levels = np.arange(2000)
for x in (0.1, 0.7, 1.6, 4.0):
    weights = np.exp(-x * levels)
    weights /= weights.sum()
    mean_level = (weights * levels).sum()
    variance = (weights * (levels - mean_level)**2).sum()
    assert abs(x**2 * variance / einstein(x) - 1) < 1e-9
assert np.all(np.diff(einstein(np.linspace(0.01, 20, 2000))) < 0)


# Diamond lattice with nearest-neighbour springs
def phonon_quanta(ratio, mesh):
    """All vibration quanta in J; the zone-centre optical mode = top_quantum."""
    signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    springs = np.array([(1 - ratio) * np.eye(3) + ratio * np.outer(s, s)
                        for s in signs])
    points = (np.arange(mesh) + 0.5) / mesh
    grid = np.stack(np.meshgrid(points, points, points, indexing="ij"), -1)
    reciprocal = 2 * np.pi * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
    q = grid.reshape(-1, 3) @ reciprocal            # in units of 1/a
    phases = np.exp(1j * (q @ signs.T) / 4)
    coupling = np.einsum("qi,ijk->qjk", phases, springs)
    matrix = np.zeros((len(q), 6, 6), complex)
    matrix[:, :3, :3] = springs.sum(axis=0)
    matrix[:, 3:, 3:] = springs.sum(axis=0)
    matrix[:, :3, 3:] = -coupling
    matrix[:, 3:, :3] = -np.conj(np.transpose(coupling, (0, 2, 1)))
    squares = np.linalg.eigvalsh(matrix).ravel()
    assert squares.min() > 0
    # At zero wavevector the matrix is diagonalized to find the optical mode
    total = springs.sum(axis=0)
    centre = np.block([[total, -total], [-total, total]])
    optical_square = np.linalg.eigvalsh(centre)[-1]
    return top_quantum * np.sqrt(squares / optical_square)


def thermal_energy(quanta, T):
    return 3 * atom_density * np.mean(quanta / np.expm1(quanta / (kB * T)))


def lattice_c(quanta, T):
    return classical_c * np.mean(einstein(quanta / (kB * T)))


def bound_c(T):
    return classical_c * einstein(top_quantum / (kB * T))


# Bracket tested on full spectra, heat capacity from energy differences
for ratio in (0.3, 0.7, 0.85):
    test_quanta = phonon_quanta(ratio, 8)
    assert test_quanta.max() <= top_quantum * (1 + 1e-12)
    for T in (150.0, room_temperature, temperature):
        slope = (thermal_energy(test_quanta, T + 0.1)
                 - thermal_energy(test_quanta, T - 0.1)) / 0.2
        assert abs(slope / lattice_c(test_quanta, T) - 1) < 1e-5
        assert bound_c(T) < slope < classical_c

quanta = phonon_quanta(spring_ratio, 16)
coarse_quanta = phonon_quanta(spring_ratio, 8)
other_quanta = phonon_quanta(0.7, 16)
c_model = lattice_c(quanta, temperature)
c_coarse = lattice_c(coarse_quanta, temperature)
c_other = lattice_c(other_quanta, temperature)
mesh_shift = abs(c_model / c_coarse - 1)
assert mesh_shift < 1e-3


def rise(c):
    return heat / (c * thickness)


rise_low, rise_high = rise(classical_c), rise(bound_c(temperature))
rise_model = rise(c_model)
rise_room = rise(lattice_c(quanta, room_temperature))
assert rise_low < rise_model < rise_high < limit
assert rise_room < limit
assert 2 * rise_low > limit        # two reacting faces break the claim

# Linear result against the full energy balance
start_energy = thermal_energy(quanta, temperature)
full_rise = brentq(lambda s: thermal_energy(quanta, temperature + s)
                   - start_energy - heat / thickness, 0, 0.1, xtol=1e-13)
assert abs(full_rise / rise_model - 1) < 1e-5

# Temperatures at which the rise reaches the claimed ceiling
bound_T = brentq(lambda T: rise(bound_c(T)) - limit, 100, 600)
model_T = brentq(lambda T: rise(lattice_c(quanta, T)) - limit, 80, 600)
assert model_T < bound_T < temperature

# Spreading of heat in an insulated slab, formulas against a cell model
cells = 300
laplace = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
laplace[0, 0] = laplace[-1, -1] = 1
laplace *= cells**2                # unit thickness, unit diffusivity
rates, modes = np.linalg.eigh(laplace)
assert abs(rates[1] / np.pi**2 - 1) < 1e-4


def front_over_mean(t):            # t in units of thickness^2/diffusivity
    return cells * np.sum(modes[0]**2 * np.exp(-rates * t))


early = 0.1 / np.pi**2
assert abs(front_over_mean(early) * np.sqrt(np.pi * early) - 1) < 2e-3
late = 3 / np.pi**2
assert abs(front_over_mean(late) - 1 - 2 * np.exp(-3)) < 1e-3
source = -np.ones(cells)
source[0] += cells
profile = np.linalg.pinv(laplace) @ source
face_lead = profile[0] - profile.mean() + 0.5 / cells
assert abs(face_lead * 3 - 1) < 1e-3

spread_time = thickness**2 / (np.pi**2 * diffusivity)
early_time = 1e-6
early_rise = heat / (c_model * np.sqrt(np.pi * diffusivity * early_time))
conductivity = diffusivity * c_model
pulse_lead = heat / pulse * thickness / (3 * conductivity)
assert spread_time < 0.02 * pulse and early_time < 0.1 * spread_time
assert pulse_lead < 0.1 * rise_model
assert rise_high + pulse_lead < limit

# Sizes of neglected effects
area_capacity = c_model * thickness
radiative_loss = 2 * sigma_sb * (temperature**4 - (temperature - 1)**4)
radiative_shift = radiative_loss * pulse / area_capacity
cooling_time = area_capacity / (8 * sigma_sb * temperature**3)
gas_shift = gas_conductivity / gas_gap * pulse / area_capacity
pressure_term = 9 * expansion**2 * bulk_modulus * temperature
reduced_gap = band_gap / (kB * temperature)
carrier_c = pair_density * kB * (reduced_gap / 2 + 1.5) * (reduced_gap + 3)
assert radiative_shift > rise_model
assert pressure_term < 0.01 * c_model and carrier_c < 1e-5 * c_model
atoms_per_site = atom_density * thickness / site_density


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Site density", site_density * 1e-18, "nm^-2")
show("Energy per site", site_energy / eV, "eV")
show("Wafer thickness", thickness * 1e3, "mm")
show("Process temperature", temperature, "K")
show("Lattice constant (rough)", lattice_constant * 1e9, "nm")
show("Top phonon energy (rough)", top_quantum / eV * 1e3, "meV")
show("Heat per area", heat, "J/m^2")
show("Atom density", atom_density * 1e-27, "nm^-3")
show("Silicon atoms per reacting site", atoms_per_site, "")
show("Thermal energy kB T", kB * temperature / eV * 1e3, "meV")
show("x_max at process temperature", top_quantum / (kB * temperature), "")
show("E(x_max)", einstein(top_quantum / (kB * temperature)), "")
show("Heat capacity, classical ceiling", classical_c * 1e-6, "J/(cm^3 K)")
show("Heat capacity, lower bound", bound_c(temperature) * 1e-6, "J/(cm^3 K)")
show("Heat capacity, lattice model", c_model * 1e-6, "J/(cm^3 K)")
show("Spring ratio of lattice model", spring_ratio, "")
show("Mesh shift of c, 8^3 to 16^3", mesh_shift * 100, "%", 2)
show("Change of c for spring ratio 0.7", (c_other / c_model - 1) * 100, "%", 2)
show("Rise, lower end of bracket", rise_low * 1e3, "mK", 3)
show("Rise, upper end of bracket", rise_high * 1e3, "mK", 3)
show("Rise, lattice model", rise_model * 1e3, "mK", 3)
show("Rise, full energy balance", full_rise * 1e3, "mK", 3)
show("Rise at 300 K, lattice model", rise_room * 1e3, "mK", 3)
show("Rise at 300 K, upper bound", rise(bound_c(room_temperature)) * 1e3,
     "mK", 3)
show("Two faces, lower end", 2 * rise_low * 1e3, "mK", 3)
show("Two faces, upper end", 2 * rise_high * 1e3, "mK", 3)
show("Bound guarantees < 1 mK above", bound_T, "K", 3)
show("Lattice model reaches 1 mK at", model_T, "K", 3)
show("Smallest thickness from bound", thickness * rise_high / limit * 1e3,
     "mm", 3)
show("Largest area factor from bound", limit / rise_high, "", 3)
show("Thermal diffusivity (rough)", diffusivity * 1e4, "cm^2/s", 2)
show("Spreading time", spread_time * 1e3, "ms", 2)
show("Face rise 1 us after sudden release, diffusion estimate", early_rise * 1e3, "mK", 2)
show("Dose time (rough)", pulse, "s", 2)
show("Face lead during steady dose", pulse_lead * 1e3, "mK", 2)
show("Radiative cooling time, black faces", cooling_time, "s", 2)
show("Radiative shift per dose, black faces, walls 1 K off", radiative_shift * 1e3, "mK", 2)
show("Gas conductivity (rough)", gas_conductivity, "W/(m K)", 2)
show("Gas gap (rough)", gas_gap * 1e3, "mm", 2)
show("Gas shift per dose, one face, gas wall 1 K off", gas_shift * 1e3, "mK", 2)
show("Constant-pressure correction to c", pressure_term / c_model * 100, "%", 2)
show("Carrier share of c, undoped silicon", carrier_c / c_model * 100, "%", 2)
print("ALL CHECKS PASSED")
```

Printed output:

```
Site density: 4 nm^-2
Energy per site: 1 eV
Wafer thickness: 0.5 mm
Process temperature: 473 K
Lattice constant (rough): 0.543 nm
Top phonon energy (rough): 65 meV
Heat per area: 0.6409 J/m^2
Atom density: 49.97 nm^-3
Silicon atoms per reacting site: 6.246e+06
Thermal energy kB T: 40.76 meV
x_max at process temperature: 1.595
E(x_max): 0.8125
Heat capacity, classical ceiling: 2.07 J/(cm^3 K)
Heat capacity, lower bound: 1.682 J/(cm^3 K)
Heat capacity, lattice model: 1.871 J/(cm^3 K)
Spring ratio of lattice model: 0.85
Mesh shift of c, 8^3 to 16^3: 0 %
Change of c for spring ratio 0.7: -0.075 %
Rise, lower end of bracket: 0.619 mK
Rise, upper end of bracket: 0.762 mK
Rise, lattice model: 0.685 mK
Rise, full energy balance: 0.685 mK
Rise at 300 K, lattice model: 0.783 mK
Rise at 300 K, upper bound: 1.02 mK
Two faces, lower end: 1.24 mK
Two faces, upper end: 1.52 mK
Bound guarantees < 1 mK above: 307 K
Lattice model reaches 1 mK at: 195 K
Smallest thickness from bound: 0.381 mm
Largest area factor from bound: 1.31
Thermal diffusivity (rough): 0.5 cm^2/s
Spreading time: 0.51 ms
Face rise 1 us after sudden release, diffusion estimate: 27 mK
Dose time (rough): 0.1 s
Face lead during steady dose: 0.011 mK
Radiative cooling time, black faces: 19 s
Radiative shift per dose, black faces, walls 1 K off: 5.1 mK
Gas conductivity (rough): 0.04 W/(m K)
Gas gap (rough): 10 mm
Gas shift per dose, one face, gas wall 1 K off: 0.43 mK
Constant-pressure correction to c: 0.2 %
Carrier share of c, undoped silicon: 3.3e-05 %
ALL CHECKS PASSED
```
